**Dilution of T1, locality of D1, and the blind spot of both**

For non-interacting closed-shell units, the squared T1 diagnostic is the electron-weighted mean of the squared unit values, while D1 is the largest unit value. Here T1 is the Frobenius norm of the spatial singles amplitudes divided by the square root of the number of correlated electrons, and D1 is their largest singular value. The program compares isolated two-electron Hubbard pairs with Hartree–Fock and full configuration-interaction calculations on whole assemblies. It asserts the dilution law, the maximum rule, the formula for the singles of a pair, and the near-quadratic change of D1 when the active pair (U = 10, site-energy difference 4) is weakly coupled to an inert one. In the output, four inert pairs lower T1 from 0.147 to 0.066 while D1 stays at 0.208, and the sum rule shows that 54 pairs bring T1 below 0.02. A symmetric pair with U = 12 hoppings has T1 = D1 = 0, although its weakly occupied natural orbital (LUNO) holds 0.684 electrons. An uncorrelated determinant described with rotated orbitals gives the opposite failure: D1 = 0.203 with no weak occupation.

## Numerical check

```python
"""
Result under test: for non-interacting closed-shell units
  T1^2 = sum_k N_k T1_k^2 / sum_k N_k,     D1 = max_k D1_k,
so spectators without singles dilute T1 by sqrt(N_site/N_total) and leave D1
unchanged; yet both vanish for a symmetric, strongly correlated two-site pair,
whose only virtual orbital has the opposite parity to the occupied one.
T1 = Frobenius norm of the spatial singles amplitudes / sqrt(electrons),
D1 = their largest singular value.
Model: two-site Hubbard pairs, two electrons each; U = on-site repulsion,
delta = site-energy difference; all energies in units of the hopping.
Both sites of a pair are shifted by -U/2 to align the units in energy.
LUNO = largest occupation among the weakly occupied natural orbitals.
"""
import math
import numpy as np
from scipy.optimize import brentq
from pyscf.fci import direct_spin1

HOP = 1.0


def pair_h(U, delta):
    return np.array([[delta / 2 - U / 2, -HOP],
                     [-HOP, -delta / 2 - U / 2]])


def isolated_pair(U, delta, rotation=0.0):
    """Two-electron matrix in the site basis; orbitals from the HF minimum."""
    def slope(y):
        return delta + 2 * HOP * y / math.sqrt(1 - y * y) + U * y
    y = brentq(slope, -1 + 1e-12, 1 - 1e-12, xtol=1e-14)
    angle = 0.5 * math.acos(y) + rotation
    occ = np.array([math.cos(angle), math.sin(angle)])
    vir = np.array([-occ[1], occ[0]])
    h = pair_h(U, delta)
    H = np.kron(h, np.eye(2)) + np.kron(np.eye(2), h)
    H += np.diag([U, 0.0, 0.0, U])
    energies, vectors = np.linalg.eigh(H)
    C = vectors[:, 0].reshape(2, 2)
    orb = np.column_stack([occ, vir])
    M = orb.T @ C @ orb
    t = M[0, 1] / M[0, 0]
    return dict(t=t, T1=abs(t) / math.sqrt(2), D1=abs(t),
                Cvv=M[1, 1] / M[0, 0], t2=M[1, 1] / M[0, 0] - t * t,
                weight=M[0, 0]**2, E=energies[0], occ=occ, vir=vir, h=h,
                luno=2 * min(np.linalg.eigvalsh(C)**2))


def assembly(units, link=0.0):
    """RHF and full CI for all units together; link = hopping between units."""
    n_units = len(units)
    norb = 2 * n_units
    h = np.zeros((norb, norb))
    Us = np.zeros(norb)
    for k, (U, delta) in enumerate(units):
        h[2*k:2*k+2, 2*k:2*k+2] = pair_h(U, delta)
        Us[2*k:2*k+2] = U
        if k:
            h[2*k-1, 2*k] = h[2*k, 2*k-1] = -link
    density = np.full(norb, 0.5)
    for _ in range(5000):
        eps, orb = np.linalg.eigh(h + np.diag(Us * density))
        new = (orb[:, :n_units]**2).sum(axis=1)
        error = np.abs(new - density).max()
        density = density + 0.15 * (new - density)
        if error < 1e-12:
            break
    assert error < 1e-12 and eps[n_units] - eps[n_units - 1] > 0.5
    h_mo = orb.T @ h @ orb
    eri = np.einsum('s,sp,sq,sr,st->pqrt', Us, orb, orb, orb, orb,
                    optimize=True)
    solver = direct_spin1.FCISolver()
    solver.verbose = 0
    solver.conv_tol = 1e-13
    solver.max_cycle = 300
    nelec = (n_units, n_units)
    energy, ci = solver.kernel(h_mo, eri, norb, nelec)
    ci = np.asarray(ci)
    ref = np.zeros_like(ci)
    ref[0, 0] = 1.0
    # Projecting on the reference leaves only one of the two mixed blocks
    # nonzero, so their sum is independent of the index convention.
    dm = direct_spin1.trans_rdm1(ref, ci, norb, nelec)
    o, v = slice(0, n_units), slice(n_units, norb)
    t = (dm[o, v] + dm[v, o].T) / (2 * ci[0, 0])
    nat = np.linalg.eigvalsh(solver.make_rdm1(ci, norb, nelec))[::-1]
    return dict(T1=np.linalg.norm(t) / math.sqrt(2 * n_units),
                D1=np.linalg.norm(t, 2), luno=nat[n_units], E=energy)


def close(a, b, tol=1e-5):
    # 1e-5 allows for the iterative convergence of the full-CI vector
    assert abs(a - b) < tol, (a, b)


ACTIVE, INERT, BLIND, POLAR = (10., 4.), (1., 0.), (12., 0.), (4., 2.)
names = ["active", "inert", "blind", "polar"]
params = [ACTIVE, INERT, BLIND, POLAR]
single = {name: isolated_pair(*p) for name, p in zip(names, params)}
A, I, B, P = (single[name] for name in names)

print("Energies in units of the hopping; all diagnostics dimensionless")
for name, (U, delta) in zip(names, params):
    s = single[name]
    print(f"{name}: U={U:.0f}, delta={delta:.0f}, ref. weight={s['weight']:.4f},"
          f" t2={s['t2']:.4f}")
    print(f"   T1={s['T1']:.5f}, D1={s['D1']:.5f}, LUNO={s['luno']:.4f}")

# Mechanism of the singles, and its disappearance by symmetry
for name, (U, delta) in zip(names, params):
    s = single[name]
    o, v = s['occ'], s['vir']
    # Brillouin's condition: the reference does not couple to the single
    close(o @ s['h'] @ v + U * np.sum(o**3 * v), 0, 1e-9)
    # One- plus two-electron coupling of the single to the double
    G = U * np.sum(o * v**3) - U * np.sum(o**3 * v)
    K = U * np.sum(o**2 * v**2)
    denominator = o @ s['h'] @ o + v @ s['h'] @ v + 2 * K - s['E']
    close(s['t'], -G * s['Cvv'] / denominator, 1e-9)
    if name == "active":
        print(f"active: G={G:.4f}, C_vv={s['Cvv']:.4f}, "
              f"denominator={denominator:.4f}, t={s['t']:.5f}")
    if delta == 0:
        close(s['t'], 0, 1e-9)
        close(s['t2'], (4*HOP - math.sqrt(16*HOP**2 + U*U)) / U, 1e-9)
strong = isolated_pair(1000., 0.)
assert strong['D1'] < 1e-8 and abs(strong['t2'] + 1) < 0.01
print(f"symmetric pair at U=1000: t2={strong['t2']:.4f}")

# Inert spectators: whole-assembly calculation against the isolated pair
print("Active site plus m inert pairs (full CI of the assembly):")
for m in range(5):
    r = assembly([ACTIVE] + [INERT] * m)
    close(r['E'], A['E'] + m * I['E'], 1e-7)
    close(r['T1'], A['T1'] * math.sqrt(2 / (2 + 2*m)))
    close(r['D1'], A['D1'])
    close(r['luno'], A['luno'])
    assert r['T1'] <= r['D1'] / math.sqrt(2) + 1e-8
    print(f"m={m}, N={2+2*m}: T1={r['T1']:.5f}, D1={r['D1']:.5f}, "
          f"LUNO={r['luno']:.4f}")

# Number of inert pairs that hides the site from the customary T1 threshold
threshold = 0.02
m_hide = 0
while np.linalg.norm(np.diag([A['t']] + [0.0] * m_hide)) \
        / math.sqrt(2 * (m_hide + 1)) >= threshold:
    m_hide += 1
assert m_hide == math.floor((A['T1'] / threshold)**2)
T1_hidden = A['T1'] / math.sqrt(m_hide + 1)
print(f"inert pairs needed for T1 < {threshold}: {m_hide}, "
      f"then T1={T1_hidden:.5f} (sum rule)")
print(f"with 99 inert pairs: T1={A['T1']/10:.5f} (sum rule)")

# Identical copies: intensivity in its proper sense
r = assembly([ACTIVE] * 3)
close(r['T1'], A['T1'])
close(r['D1'], A['D1'])
print(f"three active copies: T1={r['T1']:.5f}, D1={r['D1']:.5f}")

# Spectators with singles of their own
r = assembly([ACTIVE, POLAR, POLAR])
close(r['T1'], math.sqrt((A['T1']**2 + 2 * P['T1']**2) / 3))
close(r['D1'], max(A['D1'], P['D1']))
print(f"active + 2 polar: T1={r['T1']:.5f}, D1={r['D1']:.5f}")
limit = math.sqrt((A['T1']**2 + 9999 * P['T1']**2) / 10000)
close(limit, P['T1'], 1e-4)
print(f"active + 9999 polar: T1={limit:.5f} (sum rule)")

# The more strongly correlated site is invisible to both singles diagnostics
assert B['weight'] < A['weight'] and B['luno'] > A['luno']
r = assembly([BLIND, INERT, INERT])
close(r['T1'], 0)
close(r['D1'], 0)
close(r['luno'], B['luno'])
print(f"blind + 2 inert: T1={abs(r['T1']):.5f}, D1={abs(r['D1']):.5f}, "
      f"LUNO={r['luno']:.4f}")
r = assembly([BLIND, POLAR, POLAR])
close(r['D1'], P['D1'])
close(r['luno'], B['luno'])
print(f"blind + 2 polar: D1={r['D1']:.5f} (from polar), "
      f"LUNO={r['luno']:.4f} (from blind)")

# Weak coupling to an inert pair changes the active pair's D1 in second order
base = assembly([ACTIVE, INERT])['D1']
shifts = []
for link in (0.05, 0.10):
    value = assembly([ACTIVE, INERT], link)['D1']
    shifts.append(value - base)
    print(f"inter-unit hopping {link:.2f}: D1={value:.6f}, "
          f"shift={value-base:.3e}")
ratio = shifts[1] / shifts[0]
assert 3.6 < ratio < 4.4, ratio   # next order in the coupling is finite
print(f"ratio of D1 shifts on doubling the coupling: {ratio:.3f}")

# Large singles without any correlation: one determinant, rotated orbitals
theta = 0.2
rotated = isolated_pair(0., 0., rotation=theta)
close(rotated['D1'], math.tan(theta), 1e-9)
close(rotated['luno'], 0, 1e-12)
print(f"uncorrelated pair, orbitals rotated by {theta} rad: "
      f"D1={rotated['D1']:.5f}, LUNO={abs(rotated['luno']):.5f}")

print("no test failed")
```

Printed output:

```
Energies in units of the hopping; all diagnostics dimensionless
active: U=10, delta=4, ref. weight=0.6769, t2=-0.6684
   T1=0.14715, D1=0.20811, LUNO=0.5743
inert: U=1, delta=0, ref. weight=0.9851, t2=-0.1231
   T1=0.00000, D1=0.00000, LUNO=0.0299
blind: U=12, delta=0, ref. weight=0.6581, t2=-0.7208
   T1=0.00000, D1=0.00000, LUNO=0.6838
polar: U=4, delta=2, ref. weight=0.8742, t2=-0.3633
   T1=0.06822, D1=0.09648, LUNO=0.2276
active: G=-3.1157, C_vv=-0.6251, denominator=9.3591, t=-0.20811
symmetric pair at U=1000: t2=-0.9960
Active site plus m inert pairs (full CI of the assembly):
m=0, N=2: T1=0.14715, D1=0.20811, LUNO=0.5743
m=1, N=4: T1=0.10405, D1=0.20811, LUNO=0.5743
m=2, N=6: T1=0.08496, D1=0.20811, LUNO=0.5743
m=3, N=8: T1=0.07358, D1=0.20811, LUNO=0.5743
m=4, N=10: T1=0.06581, D1=0.20811, LUNO=0.5743
inert pairs needed for T1 < 0.02: 54, then T1=0.01984 (sum rule)
with 99 inert pairs: T1=0.01472 (sum rule)
three active copies: T1=0.14715, D1=0.20811
active + 2 polar: T1=0.10159, D1=0.20811
active + 9999 polar: T1=0.06823 (sum rule)
blind + 2 inert: T1=0.00000, D1=0.00000, LUNO=0.6838
blind + 2 polar: D1=0.09648 (from polar), LUNO=0.6838 (from blind)
inter-unit hopping 0.05: D1=0.208386, shift=2.789e-04
inter-unit hopping 0.10: D1=0.209212, shift=1.105e-03
ratio of D1 shifts on doubling the coupling: 3.960
uncorrelated pair, orbitals rotated by 0.2 rad: D1=0.20271, LUNO=0.00000
no test failed
```
